**Free ends against pinned ends in a molten polymer brush**

For strong stretching, the least Gaussian elastic energy per chain is (π²/8)s kT with free ends and (3/2)s kT with all ends at the top, a ratio of π²/12 ≈ 0.822 at equal height. Here s = h²/(Nb²), with h the brush height, N the number of units per chain and b their statistical length. The program asserts that an explicit ensemble of quarter-wave paths fills space uniformly and has the stated energy, and it tests the end distribution by quadrature and the path inequality by a finite-difference eigenvalue. It also solves for fluctuating chains at imposed uniform density, with ends free and with ends pinned. Between s = 10.6 and twice that value, the free energy grows with slopes of 1.204 and 1.456 kT, whose ratio is 0.827; the assertions allow for finite-stretching corrections. For the 102 nm example brush, the elastic energies are 13.10 and 15.92 kT per chain. The output also sizes fluctuations, finite extensibility and a spread of chain lengths. A lamellar example gives periods of 25.9 and 24.3 nm, but its stretching ratio of 0.34 lies outside the strong-stretching regime.

## Numerical check

```python
"""Elastic energy of a molten polymer brush: free ends against pinned ends.

Result under test: at equal height h, the least Gaussian stretching energy per
chain is (pi^2/8) s kT with free ends and (3/2) s kT with all ends at h
(Alexander's uniform stretch), so the ratio is pi^2/12, for s >> 1.
Symbols: s = h^2/(N b^2); N units per chain; b statistical length of a unit;
v volume of a unit; sigma chains per area; z height above the grafting plane;
z0 height of a free end; g(z0) distribution of free ends.
Heights are in units of h in the tests and in nm in the worked example.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import gammaincc

COEF_FREE = np.pi**2 / 8
COEF_PINNED = 1.5
RATIO = np.pi**2 / 12

# ---------- explicit ensemble of quarter-wave paths ----------
n_chains, n_steps = 2000, 2000
quantile = (np.arange(n_chains) + 0.5) / n_chains
end_height = np.sqrt(1 - (1 - quantile)**2)      # inverse cumulative of g
node = np.arange(n_steps + 1) / n_steps          # 0 free end, 1 graft
paths = end_height[:, None] * np.cos(np.pi * node / 2)[None, :]
steps = -np.diff(paths, axis=1)
coef_ensemble = 1.5 * n_steps * np.mean(np.sum(steps**2, axis=1))
middles = 0.5 * (paths[:, 1:] + paths[:, :-1])
counts = np.histogram(middles, bins=20, range=(0, 1))[0]
density = counts * 20 / middles.size
density_error = np.max(np.abs(density - 1))
mean_sq_end = np.mean(end_height**2)
top_fraction = np.mean(end_height > 0.9)
assert density_error < 0.01
assert abs(coef_ensemble - COEF_FREE) < 1e-4
assert abs(coef_ensemble / COEF_PINNED - RATIO) < 1e-4
assert abs(mean_sq_end - 2 / 3) < 1e-5

# ---------- end distribution: filling and norm by quadrature ----------
# the factors (z0-z)^(-1/2) (1-z0)^(-1/2) are carried by the quadrature weight
for z in (0.05, 0.3, 0.6, 0.9):
    filling = quad(lambda x: (2 / np.pi) * x / np.sqrt((x + z) * (1 + x)),
                   z, 1, weight="alg", wvar=(-0.5, -0.5))[0]
    assert abs(filling - 1) < 1e-7
norm_g = quad(lambda x: x / np.sqrt(1 + x), 0, 1,
              weight="alg", wvar=(0, -0.5))[0]
assert abs(norm_g - 1) < 1e-8

# ---------- smallest ratio of int z'^2 to int z^2, graft fixed, end free ----
m = 1000
diag = np.full(m, 2.0)
diag[-1] = 1.0                                   # no tension at the free end
eigen = eigh_tridiagonal(diag * m**2, -np.ones(m - 1) * m**2,
                         select="i", select_range=(0, 0))[0][0]
# first-order end error of this difference scheme is about 1/m
assert abs(eigen / (np.pi / 2)**2 - 1) < 2 / m


# ---------- fluctuating chains at imposed uniform density ----------
def brush_field(s, n_beads, n_cells, pinned):
    """Least relative entropy to free Gaussian walks at uniform density.

    Newton ascent of the concave dual in the cell field w. Returns the free
    energy per chain (kT), mean square end height, largest density residual.
    Pinned ends sit in the top cell; that adds a mesh constant to the energy,
    so only differences in s are used for them.
    """
    z = (np.arange(n_cells) + 0.5) / n_cells
    var = 1 / (3 * n_beads * s)
    pref = 1 / (n_cells * np.sqrt(2 * np.pi * var))

    def gauss(d):
        return pref * np.exp(-d**2 / (2 * var))

    diff, total = z[:, None] - z[None, :], z[:, None] + z[None, :]
    kernel = gauss(diff) + gauss(total) + gauss(total - 2)  # reflecting walls
    first = 2 * gauss(z)
    last = np.ones(n_cells)
    if pinned:
        last = np.zeros(n_cells)
        last[-1] = 1.0
    weight = np.ones(n_beads)
    weight[-1] = 0.5                             # trapezoid rule along chain
    target = np.full(n_cells, n_beads / n_cells)
    target[0] -= 0.5                             # half weight of the graft

    def forward(w):
        out = np.empty((n_beads, n_cells))
        out[0] = first * np.exp(-w)
        for t in range(1, n_beads):
            out[t] = (out[t - 1] @ kernel) * np.exp(-weight[t] * w)
        return out

    def dual(w):
        return -np.log(forward(w)[-1] @ last) - w @ target

    # starting guess only; the converged field does not depend on it
    w = np.zeros(n_cells) if pinned else -3 * np.pi**2 * s * z**2 / 8 / n_beads
    value = dual(w)
    for _ in range(40):
        fwd = forward(w)
        bwd = np.empty_like(fwd)
        bwd[-1] = last
        for t in range(n_beads - 2, -1, -1):
            bwd[t] = kernel @ (np.exp(-weight[t + 1] * w) * bwd[t + 1])
        part = fwd[-1] @ last
        prob = fwd * bwd / part
        occupancy = weight @ prob
        gradient = occupancy - target
        if np.max(np.abs(gradient)) < 1e-8:
            break
        joint = np.diag(weight[0] * fwd[0])
        pair = np.zeros((n_cells, n_cells))
        for t in range(1, n_beads):
            joint = (joint @ kernel) * np.exp(-weight[t] * w)[None, :]
            pair += weight[t] * joint * (bwd[t] / part)[None, :]
            joint[np.diag_indices(n_cells)] += weight[t] * fwd[t]
        cov = pair + pair.T + np.diag(weight**2 @ prob)
        cov -= np.outer(occupancy, occupancy)
        # a constant shift of w changes nothing: lift that null direction
        move = np.linalg.solve(cov + 1 / n_cells, gradient)
        scale = 1.0
        with np.errstate(all="ignore"):
            while scale > 1e-6:
                trial = dual(w + scale * move)
                if np.isfinite(trial) and trial > value - 1e-10:
                    break
                scale /= 2
        w = w + scale * move
        value = dual(w)
    return value, prob[-1] @ z**2, np.max(np.abs(gradient))


# ---------- worked example: inputs ----------
N, b, v, sigma, temperature = 2000, 0.7, 0.17, 0.3, 423.0
unit_contour = 0.25                              # nm of backbone per unit
dispersity = 1.1                                 # weight over number average
kT = constants.k * temperature
h = N * v * sigma
s = h**2 / (N * b**2)
energy_pinned = COEF_PINNED * s
energy_free = COEF_FREE * s
gain = energy_pinned - energy_free
to_mJ_m2 = sigma * 1e18 * kT * 1e3               # kT per chain -> mJ/m^2
tension_alexander = 3 * h / (N * b**2)
tension_graft_max = 3 * (np.pi / 2) * h / (N * b**2)

# ---------- field calculation at s and 2s ----------
free_1 = brush_field(s, 240, 120, False)
free_2 = brush_field(2 * s, 240, 120, False)
pin_1 = brush_field(s, 240, 120, True)
pin_2 = brush_field(2 * s, 240, 120, True)
coarse_1 = brush_field(s, 160, 100, False)
coarse_2 = brush_field(2 * s, 160, 100, False)
for run in (free_1, free_2, pin_1, pin_2, coarse_1, coarse_2):
    assert run[2] < 1e-6
slope_free = (free_2[0] - free_1[0]) / s
slope_pinned = (pin_2[0] - pin_1[0]) / s
slope_shift = slope_free - (coarse_2[0] - coarse_1[0]) / s
# terms logarithmic in s shift a slope by about ln(2)/(2s), near 0.03 here
assert abs(slope_free - COEF_FREE) < 0.08
assert abs(slope_pinned - COEF_PINNED) < 0.08
assert abs(slope_free / slope_pinned - RATIO) < 0.05
assert abs(slope_shift) < 0.02
assert abs(free_2[1] - 2 / 3) < 0.1
fluctuation_shift = free_1[0] - energy_free

# ---------- finite extensibility: freely jointed chain law ----------
beta = np.linspace(1e-3, 8, 20000)
langevin = 1 / np.tanh(beta) - 1 / beta
jointed = beta * langevin - np.log(np.sinh(beta) / beta)
n_kuhn = N * unit_contour**2 / b**2
extension = h / (N * unit_contour)
local = steps * n_steps * extension              # local fractional extension
jointed_pinned = n_kuhn * np.interp(extension, langevin, jointed)
jointed_free = n_kuhn * np.mean(np.interp(local, langevin, jointed))
assert jointed_pinned > energy_pinned and jointed_free > energy_free
assert jointed_free < jointed_pinned

# ---------- spread of chain lengths, all chains stretched alike ----------
shape = 1 / (dispersity - 1)                     # gamma law of chain length


def surviving(x):
    """Fraction of chains longer than x mean lengths."""
    return gammaincc(shape, shape * x)


assert abs(quad(surviving, 0, 6)[0] - 1) < 1e-6  # same height
spread_factor = quad(lambda x: surviving(x)**3, 0, 6)[0]

# ---------- lamellar period for line multiplication ----------
N_di, gamma_mJ = 500, 1.5
gamma_kT = gamma_mJ * 1e-3 / kT * 1e-18          # kT per nm^2


def period(coefficient):
    """Period (nm) of least energy: four brush heights per period."""
    def energy(length):
        block, height = N_di / 2, length / 4
        stretch = 2 * coefficient * height**2 / (block * b**2)
        area = block * v / height                # area per diblock
        return stretch + gamma_kT * area
    return minimize_scalar(energy, bounds=(3, 200), method="bounded",
                           options={"xatol": 1e-8}).x


period_free, period_pinned = period(coef_ensemble), period(COEF_PINNED)
assert abs(period_pinned / period_free - RATIO**(1 / 3)) < 1e-4
s_lamella = (period_free / 4)**2 / (N_di / 2 * b**2)

# ---------- output ----------
print(f"pi^2/12 = {RATIO:.5f}; reduction = {100 * (1 - RATIO):.2f} %")
print(f"coefficients: free pi^2/8 = {COEF_FREE:.5f}, pinned = {COEF_PINNED}")
print(f"ensemble of paths: coefficient = {coef_ensemble:.5f}")
print(f"ensemble: largest density error = {100 * density_error:.2f} %")
print(f"ensemble: mean square end height / h^2 = {mean_sq_end:.4f}")
print(f"ensemble: ends in top tenth of brush = {100 * top_fraction:.1f} %")
print(f"lowest eigenvalue = {eigen:.4f}; (pi/2)^2 = {(np.pi / 2)**2:.4f}")
print("-- brush example, inputs --")
print(f"N = {N}, b = {b} nm, v = {v} nm^3, sigma = {sigma} nm^-2")
print(f"temperature = {temperature:.0f} K, contour per unit = "
      f"{unit_contour} nm, dispersity = {dispersity}")
print("-- brush example, results --")
print(f"height h = {h:.1f} nm; N b^2 = {N * b**2:.0f} nm^2; s = {s:.3f}")
print(f"Alexander energy per chain = {energy_pinned:.2f} kT")
print(f"free-end energy per chain = {energy_free:.2f} kT")
print(f"gain per chain = {gain:.2f} kT")
print(f"energies per area: Alexander {energy_pinned * to_mJ_m2:.2f}, "
      f"free {energy_free * to_mJ_m2:.2f} mJ/m^2")
print(f"gain per area = {gain * to_mJ_m2:.2f} mJ/m^2")
print(f"Alexander tension, also at free end = {tension_alexander:.3f} kT/nm")
print(f"largest graft tension, free ends = {tension_graft_max:.3f} kT/nm")
print("-- fluctuating chains, field calculation --")
print(f"slope dF/ds from s to 2s, free ends = {slope_free:.4f} kT")
print(f"slope dF/ds from s to 2s, pinned ends = {slope_pinned:.4f} kT")
print(f"ratio of slopes = {slope_free / slope_pinned:.4f}")
print(f"change of free slope from coarser mesh = {slope_shift:.5f} kT")
print(f"mean square end height / h^2: {free_1[1]:.4f} at s, "
      f"{free_2[1]:.4f} at 2s")
print("-- neglected effects at the example's numbers --")
print(f"full free energy, free ends = {free_1[0]:.2f} kT per chain")
print(f"fluctuation and end-entropy shift = {fluctuation_shift:.2f} kT")
print(f"mean extension = {extension:.3f}; largest local = {local.max():.3f}")
print(f"jointed-chain energy: Alexander {jointed_pinned:.2f} kT, "
      f"free-end paths {jointed_free:.2f} kT")
print(f"jointed-chain ratio = {jointed_free / jointed_pinned:.4f}")
print(f"length spread multiplies Alexander energy by {spread_factor:.3f}")
print("-- lamellar period --")
print(f"units per diblock = {N_di}, interfacial tension = {gamma_mJ} mJ/m^2")
print(f"period: free ends {period_free:.2f} nm, "
      f"Alexander {period_pinned:.2f} nm")
print(f"period ratio Alexander/free = {period_pinned / period_free:.4f}")
print(f"stretching ratio s in the lamella = {s_lamella:.3f}")
print("done: every assertion held")
```

Running it gives:

```
pi^2/12 = 0.82247; reduction = 17.75 %
coefficients: free pi^2/8 = 1.23370, pinned = 1.5
ensemble of paths: coefficient = 1.23370
ensemble: largest density error = 0.09 %
ensemble: mean square end height / h^2 = 0.6667
ensemble: ends in top tenth of brush = 43.6 %
lowest eigenvalue = 2.4649; (pi/2)^2 = 2.4674
-- brush example, inputs --
N = 2000, b = 0.7 nm, v = 0.17 nm^3, sigma = 0.3 nm^-2
temperature = 423 K, contour per unit = 0.25 nm, dispersity = 1.1
-- brush example, results --
height h = 102.0 nm; N b^2 = 980 nm^2; s = 10.616
Alexander energy per chain = 15.92 kT
free-end energy per chain = 13.10 kT
gain per chain = 2.83 kT
energies per area: Alexander 27.90, free 22.95 mJ/m^2
gain per area = 4.95 mJ/m^2
Alexander tension, also at free end = 0.312 kT/nm
largest graft tension, free ends = 0.490 kT/nm
-- fluctuating chains, field calculation --
slope dF/ds from s to 2s, free ends = 1.2041 kT
slope dF/ds from s to 2s, pinned ends = 1.4562 kT
ratio of slopes = 0.8269
change of free slope from coarser mesh = 0.00052 kT
mean square end height / h^2: 0.6195 at s, 0.6387 at 2s
-- neglected effects at the example's numbers --
full free energy, free ends = 11.87 kT per chain
fluctuation and end-entropy shift = -1.23 kT
mean extension = 0.204; largest local = 0.320
jointed-chain energy: Alexander 16.13 kT, free-end paths 13.35 kT
jointed-chain ratio = 0.8278
length spread multiplies Alexander energy by 0.745
-- lamellar period --
units per diblock = 500, interfacial tension = 1.5 mJ/m^2
period: free ends 25.88 nm, Alexander 24.25 nm
period ratio Alexander/free = 0.9369
stretching ratio s in the lamella = 0.342
done: every assertion held
```
